**Zero-temperature tunnelling step between parallel electron and hole sheets**

The program tests the net rate per area R = R0 θ(Δ − Δ_Q)⟨f_v − f_c⟩, with R0 = g|M|²m_r/ħ³ and Δ_Q = ħ²Q²/[2(m_c + m_v)]. Here Δ is the valence edge minus the conduction edge, Q the momentum offset of the extrema, M the tunnelling coupling, m_r the reduced mass, g the number of conserved copies, and f_v and f_c the occupations. Explicit two-dimensional momentum sums assert the position and height of the step, its sign reversal when both sheets are populated, its delay by Pauli blocking when only electrons are present, and the ramps that replace it when |M|² ∝ k² or when momentum is not conserved. An energy integral of the two-level transmission asserts the pair rate and the broadened step. For rough MoS2/WSe2 parameters the output gives a threshold of 9.96 meV without twist and a current density of 0.568 µA/µm². It also shows a 10–90 % broadening of 30.8 meV and an electron-hole binding energy of 73.9 meV, so attraction can allow bound pairs to form well below the one-electron threshold. The radial solver is asserted against a two-dimensional oscillator and for convergence in mesh and box size.

## Program and output

```python
"""
Result under test: two parallel sheets with bands
  conduction  E_C + hbar^2 |k-Q|^2 / (2 m_c)
  valence     E_V - hbar^2 |k|^2   / (2 m_v)
coupled by a weak matrix element M that conserves in-plane momentum
have the zero-temperature net tunnelling rate per area
  R = R0 * step(Delta - Delta_Q) * <f_v - f_c>,
  R0 = g M^2 m_r / hbar^3,  Delta = E_V - E_C,
  Delta_Q = hbar^2 Q^2 / (2 (m_c + m_v)),  1/m_r = 1/m_c + 1/m_v.
g: conserved spin/valley copies; f_v, f_c: occupations of the two sheets;
Q: in-plane offset of the band extrema; <>: mean over the resonant circle.
Energies are in eV and lengths in nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import expit

# ---------- constants and rough example parameters ----------
kinetic = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
hbar_eVs = const.hbar / const.e
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
m_c, m_v = 0.5, 0.4                 # in free-electron masses
a_c, a_v = 0.316, 0.328             # lattice constants, MoS2 and WSe2
g = 2
M = 2.0e-5
width_v, width_c = 5e-3, 5e-3       # hbar times bath exchange rates
bias = 0.30                         # mu_v - mu_c
overdrive = 0.05                    # Delta above threshold
overlap = 50.0                      # gate-direction overlap length
separation, spacer = 2.0, 1.35      # sheet centres; insulator thickness
gap = 1.0                           # E_C - E_V without a field
barrier, m_barrier, M_contact = 2.0, 0.5, 0.020
eps_r = 5.0
phonon = 0.030
breakdown = 10.0                    # MV/cm, rough
kT = const.k * 300.0 / const.e

m_r = m_c * m_v / (m_c + m_v)
K_c, K_v = 4 * np.pi / (3 * a_c), 4 * np.pi / (3 * a_v)


def offset(twist_deg):
    """Distance between the zone corners of the two twisted lattices."""
    angle = np.radians(twist_deg)
    return np.sqrt(K_c**2 + K_v**2 - 2 * K_c * K_v * np.cos(angle))


def threshold(q):
    return kinetic * q**2 / (m_c + m_v)


# ---------- explicit momentum sums ----------
n_grid, k_max = 2000, 1.6
dk = 2 * k_max / n_grid
k_line = -k_max + (np.arange(n_grid) + 0.5) * dk
kx, ky = np.meshgrid(k_line, k_line, indexing="ij")
k_squared = kx**2 + ky**2


def pair_density(delta, q, occ_v=None, occ_c=None, weight=None, window=0.01):
    """Sum over k of delta(E_v(k)-E_c(k)) (f_v-f_c), per area and energy.
    The band edges sit at E_V = +delta/2 and E_C = -delta/2."""
    e_v = delta / 2 - kinetic * k_squared / m_v
    e_c = -delta / 2 + kinetic * ((kx - q)**2 + ky**2) / m_c
    hit = np.abs(e_v - e_c) < window / 2
    value = np.ones(hit.sum())
    if occ_v is not None:
        value = occ_v(e_v[hit]) - occ_c(e_c[hit])
    if weight is not None:
        value = value * weight[hit]
    return value.sum() * dk**2 / (4 * np.pi**2 * window)


def filled_below(mu):
    return lambda energy: (energy < mu).astype(float)


def fermi(mu):
    return lambda energy: expit((mu - energy) / kT)


Q = offset(0.0)
delta_Q = threshold(Q)
plateau = m_r / (4 * np.pi * kinetic)       # m_r / (2 pi hbar^2)
R0 = g * M**2 * m_r / (2 * kinetic) / hbar_eVs   # 1/(s nm^2)

# Step, its position with an offset, and its height in a real bias window.
source, drain = filled_below(bias / 2), filled_below(-bias / 2)
sampled = []
for q in (0.0, Q, offset(2.0)):
    edge = threshold(q)
    assert pair_density(edge - 0.006, q, source, drain) == 0
    for extra in (0.006, 0.03, 0.08):
        ratio = pair_density(edge + extra, q, source, drain) / plateau
        sampled.append(ratio)
        assert abs(ratio - 1) < 0.015      # finite momentum mesh
rate_sum = (g * 2 * np.pi / hbar_eVs * M**2
            * pair_density(delta_Q + overdrive, Q, source, drain))
assert abs(rate_sum / R0 - 1) < 0.015

# Carriers already present: sign reversal, or a delayed step (Q = 0).
density = 0.05                             # nm^-2, that is 5e12 cm^-2
kF2 = 4 * np.pi * density / g
reversal = kinetic * kF2 / m_r
population = {}
for name, delta in (("below", 0.03), ("above", 0.08)):
    mu_v = delta / 2 - kinetic * kF2 / m_v
    mu_c = -delta / 2 + kinetic * kF2 / m_c
    both = pair_density(delta, 0.0, filled_below(mu_v), filled_below(mu_c))
    one = pair_density(delta, 0.0, filled_below(1.0), filled_below(mu_c))
    population[name] = (both / plateau, one / plateau)
assert 0.03 < reversal < 0.08
assert np.allclose(population["below"], (-1, 0), atol=0.015)
assert np.allclose(population["above"], (1, 1), atol=0.015)

# A coupling with |M|^2 proportional to k^2 turns the step into a ramp.
ramp = [pair_density(d, 0.0, weight=k_squared) for d in (0.04, 0.08)]
for d, value in zip((0.04, 0.08), ramp):
    assert abs(value / (plateau * m_r * d / kinetic) - 1) < 0.02

# Without momentum conservation every initial state meets every final state
# of the same spin/valley copy.
bin_width = 0.002
bins = np.arange(0, 0.1001, bin_width)
count_c = np.histogram(kinetic * k_squared / m_c, bins)[0]
count_v = np.histogram(kinetic * k_squared / m_v, bins)[0]
per_state = dk**2 / (4 * np.pi**2)
free_pairs = np.convolve(count_c, count_v) * per_state**2 / bin_width
dos_c, dos_v = m_c / (4 * np.pi * kinetic), m_v / (4 * np.pi * kinetic)
free_ramp = []
for d in (0.04, 0.08):
    value = free_pairs[int(round(d / bin_width)) - 1]
    free_ramp.append(value)
    assert abs(value / (dos_c * dos_v * d) - 1) < 0.02


# ---------- one pair of levels between two baths ----------
def pair_rate_transmission(detuning, coupling, w_v, w_c, n=8000):
    """hbar times the rate: energy integral of the transmission / (2 pi)."""
    scale = np.sqrt(detuning**2 / 4 + (w_v + w_c)**2 / 4)
    angle = -np.pi / 2 + (np.arange(n) + 0.5) * np.pi / n
    energy = scale * np.tan(angle)
    denominator = ((energy - detuning / 2 + 0.5j * w_v)
                   * (energy + detuning / 2 + 0.5j * w_c) - coupling**2)
    transmission = w_v * w_c * coupling**2 / np.abs(denominator)**2
    jacobian = scale / np.cos(angle)**2
    return np.sum(transmission * jacobian) * (np.pi / n) / (2 * np.pi)


def pair_rate_formula(detuning, coupling, w_v, w_c):
    total = w_v + w_c
    sat = 4 * coupling**2 / (w_v * w_c)
    return coupling**2 * total / (detuning**2 + total**2 / 4 * (1 + sat))


def broadened_step(x, coupling, w_v, w_c):
    root = np.sqrt(1 + 4 * coupling**2 / (w_v * w_c))
    half = (w_v + w_c) / 2
    return (0.5 + np.arctan(x / (half * root)) / np.pi) / root


# These tests use meV-sized numbers; only ratios of energies matter.
for detuning in (0.0, 3.0, -20.0):
    for coupling in (0.1, 3.0):
        direct = pair_rate_transmission(detuning, coupling, 4.0, 6.0)
        formula = pair_rate_formula(detuning, coupling, 4.0, 6.0)
        assert abs(direct / formula - 1) < 1e-6
for x in (-7.0, 0.0, 7.0):
    for coupling in (0.1, 3.0):
        def integrand(e):
            return pair_rate_transmission(x - e, coupling, 4.0, 6.0)
        total = (quad(integrand, 0, 50, epsrel=1e-6)[0]
                 + quad(integrand, 50, 2000, epsrel=1e-6)[0])
        summed = total / (2 * np.pi * coupling**2)
        # the cut at 2000 drops a tail of about 0.0008
        assert abs(summed - broadened_step(x, coupling, 4.0, 6.0)) < 2e-3

# ---------- occupation on the resonant circle ----------
delta_on = delta_Q + overdrive
k0 = Q * m_v / (m_c + m_v)
radius = np.sqrt(overdrive * m_r / kinetic)
phi = np.arange(720) * 2 * np.pi / 720
circle_k2 = k0**2 + radius**2 + 2 * k0 * radius * np.cos(phi)
circle_E = delta_on / 2 - kinetic * circle_k2 / m_v
assert circle_E.max() < bias / 2 and circle_E.min() > -bias / 2
warm = np.mean(fermi(bias / 2)(circle_E) - fermi(-bias / 2)(circle_E))
warm_sum = pair_density(delta_on, Q, fermi(bias / 2), fermi(-bias / 2))
assert abs(warm_sum / plateau - warm) < 0.015


# ---------- electron-hole attraction left out of the step ----------
def lowest_level(potential, h, r_max):
    """Lowest rotationally symmetric level of the relative motion."""
    count = int(round(r_max / h))
    r = (np.arange(count) + 0.5) * h
    t = kinetic / m_r / h**2
    inner_edge = np.arange(1, count) * h
    off = -t * inner_edge / np.sqrt(r[:-1] * r[1:])
    return eigh_tridiagonal(2 * t + potential(r), off, select="i",
                            select_range=(0, 0), eigvals_only=True)[0]


def attraction(r):
    return -coulomb / (eps_r * np.sqrt(r**2 + separation**2))


quantum = 0.05
oscillator = lowest_level(
    lambda r: quantum**2 * r**2 * m_r / (4 * kinetic), 0.05, 40.0)
assert abs(oscillator / quantum - 1) < 1e-3
binding = -lowest_level(attraction, 0.025, 40.0)
mesh_shift = binding + lowest_level(attraction, 0.05, 40.0)
box_shift = -lowest_level(attraction, 0.025, 60.0) - binding
assert binding > 0
assert abs(mesh_shift) < 1e-4 and abs(box_shift) < 1e-4

# ---------- derived example numbers ----------
current_density = const.e * R0 * 1e6 * 1e6          # uA/um^2
current_width = current_density * overlap * 1e-3    # uA/um
half_width = (width_v + width_c) / 2
saturation = 4 * M**2 / (width_v * width_c)
span = 2 * half_width * np.tan(0.4 * np.pi)
field = (gap + delta_Q) / separation * 10           # V/nm to MV/cm
decay = np.sqrt(barrier * m_barrier / kinetic)
M_estimate = M_contact * np.exp(-decay * spacer)
phonon_number = 1 / np.expm1(phonon / kT)

print("INPUTS (rough, MoS2 over WSe2)")
print(f"masses m_c, m_v: {m_c}, {m_v} m0; copies g: {g}")
print(f"lattice constants: {a_c}, {a_v} nm")
print(f"coupling M: {M*1e3:.3f} meV; bias: {bias:.2f} V")
print(f"bath widths v, c: {width_v*1e3:.1f}, {width_c*1e3:.1f} meV")
print(f"sheet separation: {separation} nm; spacer: {spacer} nm")
print(f"zero-field gap: {gap} eV; overlap: {overlap:.0f} nm")
print("STEP")
print(f"reduced mass: {m_r:.4f} m0")
print(f"pair density plateau: {plateau:.4f} 1/(eV nm^2)")
print(f"offset Q, no twist: {Q:.4f} 1/nm")
print(f"threshold Delta_Q, no twist: {delta_Q*1e3:.2f} meV")
for twist in (1.0, 2.0, 5.0):
    print(f"threshold, twist {twist:.0f} deg: "
          f"{threshold(offset(twist))*1e3:.2f} meV")
print(f"step rate R0: {R0*1e14:.3e} 1/(cm^2 s)")
print(f"current density: {current_density:.4f} uA/um^2")
print(f"current per width: {current_width:.5f} uA/um")
print(f"momentum sums / plateau: {min(sampled):.4f} to {max(sampled):.4f}")
print(f"momentum-sum rate / R0: {rate_sum/R0:.4f}")
print("OCCUPATION AND CONTRASTS (Q = 0)")
print(f"test density: {density*1e14:.1e} 1/cm^2 in each sheet")
print(f"sign reversal at Delta: {reversal*1e3:.2f} meV")
for name, delta in (("below", 30), ("above", 80)):
    print(f"R/R0 at {delta} meV, both populated: {population[name][0]:+.3f}")
    print(f"R/R0 at {delta} meV, electrons only: {population[name][1]:+.3f}")
print(f"80/40 meV ratio, M^2 ~ k^2: {ramp[1]/ramp[0]:.3f}")
print(f"80/40 meV ratio, no k rule: {free_ramp[1]/free_ramp[0]:.3f}")
print("SIZE OF NEGLECTED EFFECTS")
print(f"overdrive used: {overdrive*1e3:.0f} meV")
print(f"circle energies: {circle_E.min()*1e3:.1f} to "
      f"{circle_E.max()*1e3:.1f} meV from mid-window")
print(f"mean f_v - f_c at 300 K: {warm:.4f}")
print(f"coupling saturation S: {saturation:.2e}")
print(f"10-90 % width of broadened step: {span*1e3:.1f} meV")
for x in (-0.05, 0.0, 0.05):
    print(f"broadened R/R0 at {x*1e3:+.0f} meV: "
          f"{broadened_step(x, M, width_v, width_c):.4f}")
print(f"phonon {phonon*1e3:.0f} meV, number at 300 K: {phonon_number:.3f}")
print(f"mean field at threshold: {field:.2f} MV/cm")
print(f"rough breakdown field: {breakdown:.0f} MV/cm")
print(f"barrier: {barrier} eV, {m_barrier} m0; decay: {decay:.3f} 1/nm")
print(f"contact coupling (rough): {M_contact*1e3:.0f} meV")
print(f"M estimated through spacer: {M_estimate*1e3:.4f} meV")
print(f"squared-coupling factor per 0.1 nm thinner: {np.exp(0.2*decay):.2f}")
print(f"pair binding, eps_r = {eps_r:.0f}: {binding*1e3:.2f} meV")
print(f"binding shift, mesh halved: {mesh_shift*1e3:+.4f} meV")
print(f"binding shift, box 40 to 60 nm: {box_shift*1e3:+.1e} meV")
print("checks complete")
```

It prints:

```
INPUTS (rough, MoS2 over WSe2)
masses m_c, m_v: 0.5, 0.4 m0; copies g: 2
lattice constants: 0.316, 0.328 nm
coupling M: 0.020 meV; bias: 0.30 V
bath widths v, c: 5.0, 5.0 meV
sheet separation: 2.0 nm; spacer: 1.35 nm
zero-field gap: 1.0 eV; overlap: 50 nm
STEP
reduced mass: 0.2222 m0
pair density plateau: 0.4641 1/(eV nm^2)
offset Q, no twist: 0.4850 1/nm
threshold Delta_Q, no twist: 9.96 meV
threshold, twist 1 deg: 12.14 meV
threshold, twist 2 deg: 18.69 meV
threshold, twist 5 deg: 64.50 meV
step rate R0: 3.545e+20 1/(cm^2 s)
current density: 0.5679 uA/um^2
current per width: 0.02839 uA/um
momentum sums / plateau: 0.9991 to 1.0009
momentum-sum rate / R0: 1.0002
OCCUPATION AND CONTRASTS (Q = 0)
test density: 5.0e+12 1/cm^2 in each sheet
sign reversal at Delta: 53.86 meV
R/R0 at 30 meV, both populated: -0.999
R/R0 at 30 meV, electrons only: +0.000
R/R0 at 80 meV, both populated: +1.001
R/R0 at 80 meV, electrons only: +1.001
80/40 meV ratio, M^2 ~ k^2: 2.001
80/40 meV ratio, no k rule: 2.000
SIZE OF NEGLECTED EFFECTS
overdrive used: 50 meV
circle energies: -24.4 to 19.9 meV from mid-window
mean f_v - f_c at 300 K: 0.9928
coupling saturation S: 6.40e-05
10-90 % width of broadened step: 30.8 meV
broadened R/R0 at -50 meV: 0.0317
broadened R/R0 at +0 meV: 0.5000
broadened R/R0 at +50 meV: 0.9682
phonon 30 meV, number at 300 K: 0.456
mean field at threshold: 5.05 MV/cm
rough breakdown field: 10 MV/cm
barrier: 2.0 eV, 0.5 m0; decay: 5.123 1/nm
contact coupling (rough): 20 meV
M estimated through spacer: 0.0198 meV
squared-coupling factor per 0.1 nm thinner: 2.79
pair binding, eps_r = 5: 73.92 meV
binding shift, mesh halved: -0.0021 meV
binding shift, box 40 to 60 nm: +7.6e-11 meV
checks complete
```
